**Blocked and active dislocation pairs in spiral growth**

The program studies a step joining two opposite screw dislocations a distance $d$ apart, with critical radius $r_c=\gamma\Omega/\Delta\mu$. Here $\gamma$ is the step free energy per length, $\Omega$ the area per atom and $\Delta\mu$ the free energy gained per attached atom. For $d<2r_c$, a straight step comes to rest on the shorter arc of radius $r_c$ and emits no loop. The program asserts the barrier property, monotonic advance, slope bound, energy balance and relaxation rate by integrating the graph equation. From polygon energies it also asserts the energy barrier, the stability of the shorter resting arc and the instability of the longer one. A moving-curve calculation with reconnection finds rest at $d/(2r_c)=0.97$ and emission at 1.03. With $r_c=5$ nm, the 8 nm pair is blocked, while the 12 nm pair emits two successive loops at intervals of about 100 s. A step started outside the longer arc of the blocked pair emits one loop, after which the remaining segment comes to rest.

## Check in Python

```python
"""Result under test: a growth step joining two opposite screw dislocations a
distance d = 2a apart comes to rest, without emitting a loop, if d < 2 r_c and
it starts straight. Its resting shape is the shorter arc of radius r_c.
Step law: V = v_inf (1 - r_c kappa), kappa > 0 for a forward bulge.
r_c = gamma*Omega/dmu; gamma: step free energy per length; Omega: area per atom;
dmu: free energy gained per atom attached; v_inf: speed of a straight step.
theta: half-angle of an arc through both dislocations.
Calculations use r_c = v_inf = gamma = 1; printed values are rescaled."""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

# ---------- model parameters (nm, eV, s, K) ----------
gamma, omega, dmu, temperature, v_inf = 0.50, 0.10, 0.010, 600.0, 1.0
d_blocked, d_active = 8.0, 12.0
r_c = gamma * omega / dmu
time_unit = r_c / v_inf
kT = constants.k * temperature / constants.e
a = d_blocked / (2 * r_c)
a_active = d_active / (2 * r_c)
theta_short = np.arcsin(a)
theta_long = np.pi - theta_short


def arc(half_distance, theta, n=4000):
    radius = half_distance / np.sin(theta)
    phi = np.linspace(-theta, theta, n + 1)
    return np.column_stack((radius * np.sin(phi),
                            radius * (np.cos(phi) - np.cos(theta))))


def area_under(curve):
    x, y = curve.T
    return np.sum(0.5 * (y[1:] + y[:-1]) * np.diff(x))


def energy(curve):
    length = np.sum(np.linalg.norm(np.diff(curve, axis=0), axis=1))
    return length - area_under(curve)


# ---------- resting arcs and barrier from polygon energies ----------
low = minimize_scalar(lambda t: energy(arc(a, t)), bounds=(0.1, np.pi / 2),
                      method="bounded", options={"xatol": 1e-9})
high = minimize_scalar(lambda t: -energy(arc(a, t)), bounds=(np.pi / 2, 3.0),
                       method="bounded", options={"xatol": 1e-9})
barrier_numeric = -high.fun - low.fun
barrier = np.pi - 2 * theta_short - np.sin(2 * theta_short)
assert abs(low.x - theta_short) < 1e-3
assert abs(high.x - theta_long) < 1e-3
assert abs(barrier_numeric - barrier) < 1e-4
scan = [energy(arc(a_active, t)) for t in np.linspace(0.05, 2.9, 300)]
assert np.all(np.diff(scan) < 0)  # no resting arc above threshold


# ---------- stability from the numerical Hessian of the energy ----------
def stability_spectrum(theta, n=60):
    base = arc(a, theta, n)
    phi = np.linspace(-theta, theta, n + 1)
    normal = np.column_stack((np.sin(phi), np.cos(phi)))
    hessian = np.zeros((n - 1, n - 1))
    eps = 1e-3

    def shifted(i, si, j, sj):
        curve = base.copy()
        curve[i] += si * eps * normal[i]
        curve[j] += sj * eps * normal[j]
        return energy(curve)

    for i in range(1, n):
        for j in range(i, min(i + 2, n)):  # only neighbours are coupled
            value = (shifted(i, 1, j, 1) - shifted(i, 1, j, -1)
                     - shifted(i, -1, j, 1) + shifted(i, -1, j, -1))
            hessian[i - 1, j - 1] = hessian[j - 1, i - 1] = value / (4 * eps**2)
    return np.linalg.eigvalsh(hessian) / (2 * theta / n)


spec_short = stability_spectrum(theta_short)
spec_long = stability_spectrum(theta_long)
assert np.sum(spec_short < 0) == 0 and np.sum(spec_long < 0) == 1
for spectrum, theta in ((spec_short, theta_short), (spec_long, theta_long)):
    for mode in (1, 2):
        expected = (mode * np.pi / (2 * theta))**2 - 1
        assert abs(spectrum[mode - 1] - expected) < 0.02 * (1 + abs(expected))

# ---------- graph equation, straight start, below threshold ----------
x = np.linspace(-a, a, 161)
dx = x[1] - x[0]


def graph_rate(t, inner):
    h = np.concatenate(([0.0], inner, [0.0]))
    slope = np.diff(h) / dx
    sine = slope / np.sqrt(1 + slope**2)
    centre = (h[2:] - h[:-2]) / (2 * dx)
    return np.sqrt(1 + centre**2) * (1 + np.diff(sine) / dx)


times = np.concatenate(([0.0], np.geomspace(1e-6, 12.0, 1500), [3.0, 4.0]))
times = np.unique(times)
sol = solve_ivp(graph_rate, (0, times[-1]), np.zeros(len(x) - 2), method="LSODA",
                t_eval=times, rtol=1e-9, atol=1e-11, lband=1, uband=1)
assert sol.success
h = np.zeros((len(times), len(x)))
h[:, 1:-1] = sol.y.T
h_rest = np.sqrt(1 - x**2) - np.sqrt(1 - a**2)
slope_bound = a / np.sqrt(1 - a**2)
largest_slope = np.max(np.abs(np.diff(h, axis=1))) / dx
overshoot = np.max(h - h_rest)
assert overshoot < 1e-4                      # discretization error only
assert np.min(np.diff(h, axis=0)) > -1e-7    # integrator error only
assert largest_slope < slope_bound * (1 + 1e-3)
assert np.max(np.abs(h[-1] - h_rest)) < 1e-4
mid = len(x) // 2
i3, i4 = np.argmin(abs(times - 3)), np.argmin(abs(times - 4))
rate_numeric = np.log((h[-1, mid] - h[i3, mid]) / (h[-1, mid] - h[i4, mid]))
rate_numeric /= times[i4] - times[i3]
rate = (np.pi / (2 * theta_short))**2 - 1
assert abs(rate_numeric / rate - 1) < 0.02
power = []
for profile in h:
    h_t = graph_rate(0, profile[1:-1])
    centre = (profile[2:] - profile[:-2]) / (2 * dx)
    power.append(np.sum(h_t**2 / np.sqrt(1 + centre**2)) * dx)
power = np.array(power)
dissipated = np.sum(0.5 * (power[1:] + power[:-1]) * np.diff(times))
released = (energy(np.column_stack((x, h[0])))
            - energy(np.column_stack((x, h[-1]))))
assert abs(dissipated / released - 1) < 0.02


# ---------- moving curve with overhangs and reconnection ----------
def resample(curve, spacing, smooth=True):
    s = np.concatenate(([0.0], np.cumsum(
        np.linalg.norm(np.diff(curve, axis=0), axis=1))))
    n = max(20, 2 * int(round(s[-1] / (2 * spacing))))
    grid = np.linspace(0, s[-1], n + 1)
    if smooth:
        new = CubicSpline(s, curve)(grid)
    else:
        new = np.column_stack([np.interp(grid, s, c) for c in curve.T])
    return 0.5 * (new + new[::-1] * np.array([-1.0, 1.0]))


def evolve(start, spacing=0.06, dt=0.02, t_max=90.0):
    """Follow a mirror-symmetric step until it rests or closes a loop."""
    half = abs(start[0, 0])
    curve = resample(start, spacing, smooth=False)
    for step in range(1, int(t_max / dt) + 1):
        n = len(curve)
        chord = np.mean(np.linalg.norm(np.diff(curve, axis=0), axis=1))
        tangent = curve[2:] - curve[:-2]
        normal = np.column_stack((-tangent[:, 1], tangent[:, 0]))
        normal /= np.linalg.norm(tangent, axis=1)[:, None]
        rhs = curve.copy()
        rhs[1:-1] += dt * normal
        lam = dt / chord**2
        bands = np.full((3, n), -lam)
        bands[1] = 1 + 2 * lam
        bands[1, 0] = bands[1, -1] = 1.0
        bands[0, 1] = bands[2, -2] = 0.0
        new = solve_banded((1, 1), bands, rhs)
        speed = np.max(np.linalg.norm(new - curve, axis=1)) / dt
        curve = resample(new, spacing)
        if speed < 1e-4:
            return {"state": "rest", "time": step * dt, "curve": curve}
        middle = len(curve) // 2
        touching = curve[1:middle, 0] >= 0
        if curve[:, 0].min() < -1.2 * half and touching.any():
            j = int(np.argmax(touching)) + 1
            left = curve[:j]
            kept = left[left[:, 0] < -0.1]  # thin finger at contact removed
            apex = np.array([[0.0, kept[-1, 1]]])
            rest = np.vstack((kept, apex, kept[::-1] * np.array([-1.0, 1.0])))
            loop = curve[j:len(curve) - j]
            return {"state": "loop", "time": step * dt, "curve": rest,
                    "left": left, "depth": -curve[j, 1],
                    "loop_radius": np.sqrt(area_under(loop) / np.pi)}
    return {"state": "unfinished", "time": t_max, "curve": curve}


def straight(half):
    return np.array([[-half, 0.0], [0.0, 0.0], [half, 0.0]])


def misfit_to_short_arc(curve):
    centre = np.array([0.0, -np.sqrt(1 - a**2)])
    radial = np.max(np.abs(np.linalg.norm(curve - centre, axis=1) - 1))
    return max(radial, abs(curve[:, 1].max() - h_rest[mid]))


blocked = evolve(straight(a))
assert blocked["state"] == "rest"
assert misfit_to_short_arc(blocked["curve"]) < 2e-3
below, above = 0.97, 1.03
assert evolve(straight(below), 0.12, 0.04)["state"] == "rest"
assert evolve(straight(above), 0.12, 0.04)["state"] == "loop"

offset = 0.1
inside = evolve(arc(a, theta_long - offset, 400))
assert inside["state"] == "rest"
assert misfit_to_short_arc(inside["curve"]) < 2e-3
outside = evolve(arc(a, theta_long + offset, 400))
assert outside["state"] == "loop"
assert np.all(np.diff(outside["left"][:, 0]) > 0)   # remainder is a graph
assert np.max(outside["left"][:, 1]) < 1e-6         # and lies behind the chord
afterwards = evolve(outside["curve"])
assert afterwards["state"] == "rest"
assert misfit_to_short_arc(afterwards["curve"]) < 2e-3

first = evolve(straight(a_active))
assert first["state"] == "loop"
second = evolve(first["curve"])
assert second["state"] == "loop"
coarse = evolve(straight(a_active), 0.12, 0.04)
assert coarse["state"] == "loop"
assert abs(coarse["time"] / first["time"] - 1) < 0.03

# ---------- worked example ----------
dmu_threshold = 2 * gamma * omega / d_blocked
area_short = area_under(arc(a, theta_short)) * r_c**2
barrier_eV = barrier * gamma * r_c
print(f"step free energy gamma = {gamma:.2f} eV/nm")
print(f"area per atom Omega = {omega:.2f} nm^2")
print(f"driving force dmu = {dmu:.4f} eV per atom")
print(f"temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"supersaturation exp(dmu/kT)-1 = {np.expm1(dmu / kT):.4f}")
print(f"straight-step speed = {v_inf:.1f} nm/s")
print(f"critical radius r_c = {r_c:.3f} nm, 2 r_c = {2 * r_c:.3f} nm")
print(f"time unit r_c/v_inf = {time_unit:.3f} s")
print(f"blocked pair: d = {d_blocked:.1f} nm, a/r_c = {a:.3f}")
print(f"short-arc half-angle = {theta_short:.5f} rad")
print(f"long-arc half-angle = {theta_long:.5f} rad")
print(f"short-arc height = {h_rest[mid] * r_c:.4f} nm")
print(f"height from graph equation = {h[-1, mid] * r_c:.4f} nm")
print(f"long-arc height = {arc(a, theta_long)[:, 1].max() * r_c:.4f} nm")
print(f"short-arc area = {area_short:.3f} nm^2")
print(f"atoms in that area = {area_short / omega:.1f}")
print(f"slope bound = {slope_bound:.5f}, largest found = {largest_slope:.5f}")
print(f"largest overshoot of resting arc = {overshoot * r_c:.1e} nm")
print(f"relaxation rate, formula = {rate / time_unit:.4f} 1/s")
print(f"relaxation rate, integration = {rate_numeric / time_unit:.4f} 1/s")
print(f"relaxation time, formula = {time_unit / rate:.3f} s")
print(f"energy released = {released * gamma * r_c:.4f} eV")
print(f"energy dissipated = {dissipated * gamma * r_c:.4f} eV")
print(f"stability eigenvalues, short arc = {spec_short[0]:.3f}, {spec_short[1]:.3f}")
print(f"stability eigenvalues, long arc = {spec_long[0]:.3f}, {spec_long[1]:.3f}")
print(f"barrier, formula = {barrier_eV:.4f} eV = {barrier_eV / kT:.2f} kT")
print(f"barrier, polygons = {barrier_numeric * gamma * r_c:.4f} eV")
print(f"island nucleation barrier = {np.pi * gamma * r_c:.4f} eV")
print(f"threshold dmu for blocked pair = {dmu_threshold:.4f} eV")
print(f"threshold supersaturation = {np.expm1(dmu_threshold / kT):.4f}")
print(f"threshold bracket: rests at d/(2 r_c) = {below:.2f}, emits at {above:.2f}")
print(f"starts near long arc: half-angle offset = {offset:.2f} rad")
print(f"start inside long arc: final state = {inside['state']}")
print(f"start outside long arc: loop after {outside['time'] * time_unit:.0f} s")
print(f"first grid point past mirror axis: depth behind chord = {outside['depth'] * r_c:.1f} nm")
print(f"remaining segment: final state = {afterwards['state']}")
print(f"active pair: d = {d_active:.1f} nm, a/r_c = {a_active:.3f}")
print(f"first loop after {first['time'] * time_unit:.0f} s")
print(f"first loop, coarse calculation = {coarse['time'] * time_unit:.0f} s")
print(f"second loop after a further {second['time'] * time_unit:.0f} s")
print(f"equivalent radius of first loop = {first['loop_radius'] * r_c:.0f} nm")
print("verified")
```

Output:

```
step free energy gamma = 0.50 eV/nm
area per atom Omega = 0.10 nm^2
driving force dmu = 0.0100 eV per atom
temperature = 600 K, kT = 0.05170 eV
supersaturation exp(dmu/kT)-1 = 0.2134
straight-step speed = 1.0 nm/s
critical radius r_c = 5.000 nm, 2 r_c = 10.000 nm
time unit r_c/v_inf = 5.000 s
blocked pair: d = 8.0 nm, a/r_c = 0.800
short-arc half-angle = 0.92730 rad
long-arc half-angle = 2.21430 rad
short-arc height = 2.0000 nm
height from graph equation = 1.9999 nm
long-arc height = 8.0000 nm
short-arc area = 11.182 nm^2
atoms in that area = 111.8
slope bound = 1.33333, largest found = 1.31056
largest overshoot of resting arc = 0.0e+00 nm
relaxation rate, formula = 0.3739 1/s
relaxation rate, integration = 0.3742 1/s
relaxation time, formula = 2.675 s
energy released = 0.4817 eV
energy dissipated = 0.4817 eV
stability eigenvalues, short arc = 1.869, 10.461
stability eigenvalues, long arc = -0.495, 1.015
barrier, formula = 0.8175 eV = 15.81 kT
barrier, polygons = 0.8175 eV
island nucleation barrier = 7.8540 eV
threshold dmu for blocked pair = 0.0125 eV
threshold supersaturation = 0.2735
threshold bracket: rests at d/(2 r_c) = 0.97, emits at 1.03
starts near long arc: half-angle offset = 0.10 rad
start inside long arc: final state = rest
start outside long arc: loop after 70 s
first grid point past mirror axis: depth behind chord = 5.8 nm
remaining segment: final state = rest
active pair: d = 12.0 nm, a/r_c = 1.200
first loop after 98 s
first loop, coarse calculation = 100 s
second loop after a further 100 s
equivalent radius of first loop = 44 nm
verified
```
